# Why Brewster-angle CO2 laser light reduces pattern-dependent heating of silicon: test program

```python
"""
Result under test: p-polarized light at silicon's Brewster angle has, to
leading order in film thickness, the reflectance
  R = (pi/lambda)^2 |sum d (e-1)(e-es)/e|^2 / (1+es),
with d, e = film thickness and relative permittivity, es = that of silicon,
taken as real. There is no term linear in d, so absorptance A = 1-R varies
little where this R is small and the wafer absorbs all transmitted light.
Time factor exp(-i omega t); lossy media have Im(e) > 0. SI units inside.
For p light u = tangential H and v = scaled tangential E; for s light the
roles are exchanged. Optical and thermal material inputs are rough values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

nm = 1e-9
LONG, SHORT = 10.6e-6, 0.81e-6


def response(layers, eps_sub, theta, wavelength, pol="p"):
    """Amplitude r, reflectance R, transmittance T into the substrate.
    Layers are (permittivity, thickness), listed from the top down."""
    k0, s2, y0 = 2*np.pi/wavelength, np.sin(theta)**2, np.cos(theta)
    kz = np.sqrt(eps_sub - s2 + 0j)
    y_sub = kz/eps_sub if pol == "p" else kz
    u, v = 1 + 0j, y_sub
    for eps, d in reversed(layers):
        a, b = (eps, 1 - s2/eps) if pol == "p" else (1, eps - s2)
        g = np.sqrt(a*b + 0j)
        c, s = np.cos(k0*g*d), np.sin(k0*g*d)
        u, v = u*c - 1j*a/g*v*s, v*c - 1j*b/g*u*s
    incident, reflected = (u + v/y0)/2, (u - v/y0)/2
    r = reflected/incident
    return r, abs(r)**2, y_sub.real/(y0*abs(incident)**2)


def thin_r(layers, eps_sub, wavelength):
    """Leading-order amplitude at the Brewster angle."""
    total = sum(d*(e - 1)*(e - eps_sub)/e for e, d in layers)
    return -1j*np.pi/wavelength*total/np.sqrt(1 + eps_sub)


def make_stacks(oxide, nitride, silicon):
    return {"bare": [],
            "oxide150": [(oxide, 150*nm)],
            "oxide300": [(oxide, 300*nm)],
            "nitride50/oxide10": [(nitride, 50*nm), (oxide, 10*nm)],
            "poly100/oxide10": [(silicon, 100*nm), (oxide, 10*nm)]}


def absorptances(stacks, eps_sub, theta, wavelength, pol="p"):
    return np.array([1 - response(x, eps_sub, theta, wavelength, pol)[1]
                     for x in stacks.values()])


def spread(values):
    return (values.max() - values.min())/values.mean()


# Rough optical inputs
n_si, n_ox, n_nit = 3.42, 2.1 + 0.2j, 1.6 + 1.2j
n_si_short, n_ox_short, n_nit_short = 3.69, 1.45, 2.0
es, eox, enit = n_si**2, n_ox**2, n_nit**2
k0 = 2*np.pi/LONG
omega = k0*const.c
brewster = np.arctan(n_si)
brewster_short = np.arctan(n_si_short)
stacks = make_stacks(eox, enit, es)
stacks_short = make_stacks(n_ox_short**2, n_nit_short**2, n_si_short**2)

# Test: Brewster angle by direct minimization
found = minimize_scalar(lambda t: response([], es, t, LONG)[1],
                        bounds=(1.0, 1.5), method="bounded",
                        options={"xatol": 1e-9}).x
assert abs(found - brewster) < 1e-5

# Test: layer solver against direct integration of Maxwell's equations
test_stack = [(enit, 200*nm), (eox, 500*nm)]
for angle in (0.5, brewster):
    s2, q0 = np.sin(angle)**2, np.cos(angle)
    field = np.array([1 + 0j, np.sqrt(es - s2)/es + 0j])
    for eps, d in reversed(test_stack):
        sol = solve_ivp(lambda x, f: [1j*eps*f[1], 1j*(1 - s2/eps)*f[0]],
                        (k0*d, 0), field, method="DOP853",
                        rtol=1e-11, atol=1e-13)
        field = sol.y[:, -1]
    r_ode = (q0*field[0] - field[1])/(q0*field[0] + field[1])
    assert abs(r_ode - response(test_stack, es, angle, LONG)[0]) < 1e-8

# Test: energy conservation for lossless films, both polarizations
for pol in "ps":
    _, R, T = response([(4.0, 400*nm)], es, 0.7, LONG, pol)
    assert abs(R + T - 1) < 1e-12

# Test: leading-order amplitude, including sums over different layers
for layers in list(stacks.values())[1:]:
    scaled = [(e, d*1e-3) for e, d in layers]
    exact = response(scaled, es, brewster, LONG)[0]
    assert abs(exact/thin_r(scaled, es, LONG) - 1) < 0.01

# Test: linear change of R away from Brewster incidence
for angle in (0.0, np.pi/4):
    d, s2, q0 = 0.01*nm, np.sin(angle)**2, np.cos(angle)
    qs = np.sqrt(es - s2)/es
    r0 = (q0 - qs)/(q0 + qs)
    predicted = (4*r0*q0*k0*d*enit.imag*(qs**2 - s2/abs(enit)**2)
                 / (q0 + qs)**2)
    change = response([(enit, d)], es, angle, LONG)[1] - r0**2
    assert abs(change/predicted - 1) < 0.01


# Test: powers of thickness found by doubling a very thin film
def doubling(eps, angle):
    base = response([], es, angle, LONG)[1]
    one, two = [response([(eps, d*nm)], es, angle, LONG)[1] - base
                for d in (0.5, 1.0)]
    return two/one


double_brewster = doubling(enit, brewster)
double_normal = doubling(enit, 0.0)
double_lossless = doubling(eox.real, 0.0)
assert abs(double_brewster - 4) < 0.05
assert abs(double_normal - 2) < 0.05
assert abs(double_lossless - 4) < 0.05

# Test: share of incident power absorbed inside a thin film
_, R, T = response([(eox, 0.1*nm)], es, brewster, LONG)
share = (k0*0.1*nm*eox.imag*(np.cos(brewster)**2
         + np.sin(brewster)**2/abs(eox)**2)/np.cos(brewster))
assert abs((1 - R - T)/share - 1) < 0.01

# Absorptance of the pattern under five illuminations
cases = {
    "10.6 um p Brewster": absorptances(stacks, es, brewster, LONG),
    "10.6 um normal": absorptances(stacks, es, 0.0, LONG),
    "10.6 um s same angle": absorptances(stacks, es, brewster, LONG, "s"),
    "0.81 um normal": absorptances(stacks_short, n_si_short**2, 0.0, SHORT),
    "0.81 um p Brewster": absorptances(stacks_short, n_si_short**2,
                                       brewster_short, SHORT)}
spreads = {name: spread(a) for name, a in cases.items()}
main = spreads["10.6 um p Brewster"]
assert main < spreads["10.6 um normal"]
assert main < spreads["10.6 um s same angle"]
assert spreads["0.81 um normal"] > 5*main
assert spreads["0.81 um p Brewster"] > 5*main

# Oxide thickness at which one percent is reflected
limit_exact = brentq(lambda d: response([(eox, d)], es, brewster, LONG)[1]
                     - 0.01, 10*nm, 400*nm)
limit_thin = 0.1*nm/abs(thin_r([(eox, nm)], es, LONG))
assert abs(limit_exact/limit_thin - 1) < 0.15  # next order in thickness

# Test: heat formulas on a discrete rod, heated top and fixed far end
cells, length = 320, 8.0
h = length/cells
matrix = (np.diag(-2*np.ones(cells)) + np.diag(np.ones(cells - 1), 1)
          + np.diag(np.ones(cells - 1), -1))
matrix[0, 0], matrix[-1, -1] = -1, -3
matrix /= h**2
w, vectors = np.linalg.eigh(matrix)
surface = np.sum(vectors[0]**2*np.expm1(w)/w)/h + h/2
assert abs(surface/(2/np.sqrt(np.pi)) - 1) < 0.005
uniform_source = np.linalg.solve(-matrix, np.ones(cells))[0]
assert abs(uniform_source/(length**2/2) - 1) < 0.001

# Heating scale; rough hot-silicon and oxide thermal inputs
rise, dwell = 700.0, 0.5e-3
kappa_si, density, heat_capacity, kappa_ox = 30.0, 2330.0, 900.0, 1.4
flux = rise*np.sqrt(np.pi*kappa_si*density*heat_capacity/dwell)/2
_, R300, T300 = response(stacks["oxide300"], es, brewster, LONG)
film_share = 1 - R300 - T300
film_drop = film_share*flux*300*nm/(2*kappa_ox*(1 - R300))
lateral = np.sqrt(kappa_si/(density*heat_capacity)*dwell)


def drude(number, mass, mobility):
    """Carrier part of permittivity; number in m^-3, mobility in m2/Vs."""
    m = mass*const.m_e
    gamma = const.e/(m*mobility)
    return -number*const.e**2/(const.epsilon_0*m*(omega**2
                                                 + 1j*omega*gamma))


# Test: Drude response from the driven motion of one carrier
m_e_si, m_h_si = 0.26, 0.37
damping = const.e/(m_e_si*const.m_e*80e-4)/omega
end = 60.0
motion = solve_ivp(lambda t, v: -damping*v + np.exp(-1j*t), (0, end),
                   [0j], rtol=1e-9, atol=1e-11).y[0, -1]*np.exp(1j*end)
strength = 1e26*const.e**2/(const.epsilon_0*m_e_si*const.m_e*omega**2)
assert abs(1j*strength*motion/drude(1e26, m_e_si, 80e-4) - 1) < 1e-5

# Neglected effects, sized for this example
pairs_hot, pairs_preheat = 1e25, 2e22
n_lattice_hot = n_si + 0.20
eps_hot = (n_lattice_hot**2 + drude(pairs_hot, m_e_si, 40e-4)
           + drude(pairs_hot, m_h_si, 16e-4))
eps_preheat = (es + drude(pairs_preheat, m_e_si, 200e-4)
               + drude(pairs_preheat, m_h_si, 80e-4))
depth_hot, depth_preheat = [LONG/(4*np.pi*np.sqrt(e).imag)
                            for e in (eps_hot, eps_preheat)]
hot = absorptances(make_stacks(eox, enit, eps_hot), eps_hot, brewster, LONG)
eps_doped = es + drude(1e26, m_e_si, 80e-4)
R_doped = response([(eps_doped, 30*nm)], es, brewster, LONG)[1]
R_tilt = max(response([], es, brewster + np.radians(x), LONG)[1]
             for x in (-2, 2))
R_s = response([], es, brewster, LONG, "s")[1]
R_index = response([((1.2*n_ox)**2, 300*nm)], es, brewster, LONG)[1]

# Metal sheet with its dc conductivity (carrier scattering time much shorter
# than 1/omega): test its thin-sheet law, then treat a real thickness
sheet_ohm = 10.0
Z0 = const.mu_0*const.c


def metal_R(d):
    eps = 1 + 1j/(sheet_ohm*d*const.epsilon_0*omega)
    return response([(eps, d)], es, brewster, LONG)[1]


X = Z0*np.cos(brewster)/sheet_ohm
R_sheet = (X/(2 + X))**2
assert abs(metal_R(0.1*nm)/R_sheet - 1) < 0.01
R_metal = metal_R(20*nm)
assert R_metal > 0.5

print(f"Si index at 10.6 um, 0.81 um: {n_si}, {n_si_short}")
print(f"oxide, nitride index at 10.6 um: {n_ox}, {n_nit}")
print(f"oxide, nitride index at 0.81 um: {n_ox_short}, {n_nit_short}")
print(f"Si permittivity at 10.6 um: {es:.3f}")
print(f"oxide permittivity at 10.6 um: {eox:.3f}")
print(f"nitride permittivity at 10.6 um: {enit:.3f}")
print(f"Brewster angle 10.6, 0.81 um: {np.degrees(brewster):.2f}, "
      f"{np.degrees(brewster_short):.2f} deg")
print(f"k0*d for 300 nm at 10.6 um: {k0*300*nm:.4f}")
print("Brewster reflectance at 10.6 um, full / thin-film formula (%):")
for name, layers in stacks.items():
    full = 100*response(layers, es, brewster, LONG)[1]
    thin = 100*abs(thin_r(layers, es, LONG))**2
    print(f"  {name}: {full:.4f} / {thin:.4f}")
print("Absorptance (%) in the same order of regions; relative spread:")
for name, a in cases.items():
    row = " ".join(f"{100*x:.2f}" for x in a)
    print(f"  {name}: {row}; {100*spreads[name]:.2f} %")
print(f"Temperature spread (K), {rise:.0f} K mean rise, constant thermal properties:")
for name, value in spreads.items():
    print(f"  {name}: {rise*value:.1f}")
print(f"R change on doubling d, nitride, Brewster: {double_brewster:.3f}")
print(f"R change on doubling d, nitride, normal: {double_normal:.3f}")
print(f"R change on doubling d, lossless, normal: {double_lossless:.3f}")
print(f"oxide for R=1%, full / thin: {limit_exact/nm:.1f} / "
      f"{limit_thin/nm:.1f} nm")
print(f"dwell time: {dwell*1e3:.2f} ms")
print(f"Si conductivity, density, heat capacity: {kappa_si} W/mK, "
      f"{density} kg/m3, {heat_capacity} J/kgK")
print(f"oxide conductivity: {kappa_ox} W/mK")
print(f"absorbed flux: {flux/1e7:.2f} kW/cm2")
print(f"power absorbed in 300 nm oxide: {100*film_share:.2f} %")
print(f"extra temperature drop in that oxide: {film_drop:.2f} K")
print(f"lateral diffusion length sqrt(Dt): {lateral*1e6:.1f} um")
print(f"hot Si: {pairs_hot/1e6:.1e} pairs/cm3, lattice index "
      f"{n_lattice_hot:.2f}")
print(f"hot Si permittivity: {eps_hot:.3f}")
print(f"hot bare Si reflectance: {100*(1-hot[0]):.3f} %")
print(f"hot pattern relative spread: {100*spread(hot):.2f} %")
print(f"absorption depth hot: {depth_hot*1e6:.2f} um")
print(f"absorption depth preheat, {pairs_preheat/1e6:.1e} pairs/cm3: "
      f"{depth_preheat*1e3:.2f} mm")
print(f"30 nm layer on cold Si, 1e20 electrons/cm3: eps {eps_doped:.2f}, "
      f"R {100*R_doped:.3f} %")
print(f"bare R for 2 deg angular error: {100*R_tilt:.3f} %")
print(f"bare R for s light: {100*R_s:.2f} %; 1% s adds {R_s:.3f} %")
print(f"300 nm oxide R with index 20% higher: {100*R_index:.3f} %")
print(f"{sheet_ohm:.0f} ohm/sq metal R, 20 nm / sheet law: "
      f"{100*R_metal:.1f} / {100*R_sheet:.1f} %")
print("success")
```

Printed output:

```
Si index at 10.6 um, 0.81 um: 3.42, 3.69
oxide, nitride index at 10.6 um: (2.1+0.2j), (1.6+1.2j)
oxide, nitride index at 0.81 um: 1.45, 2.0
Si permittivity at 10.6 um: 11.696
oxide permittivity at 10.6 um: 4.370+0.840j
nitride permittivity at 10.6 um: 1.120+3.840j
Brewster angle 10.6, 0.81 um: 73.70, 74.84 deg
k0*d for 300 nm at 10.6 um: 0.1778
Brewster reflectance at 10.6 um, full / thin-film formula (%):
  bare: 0.0000 / 0.0000
  oxide150: 0.4917 / 0.5157
  oxide300: 1.8242 / 2.0626
  nitride50/oxide10: 0.2320 / 0.2473
  poly100/oxide10: 0.0023 / 0.0023
Absorptance (%) in the same order of regions; relative spread:
  10.6 um p Brewster: 100.00 99.51 98.18 99.77 100.00; 1.83 %
  10.6 um normal: 70.02 69.90 71.19 68.73 70.17; 3.51 %
  10.6 um s same angle: 29.02 28.92 29.73 28.17 29.11; 5.37 %
  0.81 um normal: 67.10 92.02 68.10 85.76 62.54; 39.25 %
  0.81 um p Brewster: 100.00 67.46 84.64 87.10 99.63; 37.08 %
Temperature spread (K), 700 K mean rise, constant thermal properties:
  10.6 um p Brewster: 12.8
  10.6 um normal: 24.6
  10.6 um s same angle: 37.6
  0.81 um normal: 274.8
  0.81 um p Brewster: 259.5
R change on doubling d, nitride, Brewster: 3.998
R change on doubling d, nitride, normal: 2.000
R change on doubling d, lossless, normal: 4.000
oxide for R=1%, full / thin: 217.2 / 208.9 nm
dwell time: 0.50 ms
Si conductivity, density, heat capacity: 30.0 W/mK, 2330.0 kg/m3, 900.0 J/kgK
oxide conductivity: 1.4 W/mK
absorbed flux: 22.00 kW/cm2
power absorbed in 300 nm oxide: 6.45 %
extra temperature drop in that oxide: 1.55 K
lateral diffusion length sqrt(Dt): 84.6 um
hot Si: 1.0e+19 pairs/cm3, lattice index 3.62
hot Si permittivity: 10.353+3.136j
hot bare Si reflectance: 0.483 %
hot pattern relative spread: 3.10 %
absorption depth hot: 1.75 um
absorption depth preheat, 2.0e+16 pairs/cm3: 1.88 mm
30 nm layer on cold Si, 1e20 electrons/cm3: eps -19.91+15.04j, R 0.751 %
bare R for 2 deg angular error: 0.402 %
bare R for s light: 70.98 %; 1% s adds 0.710 %
300 nm oxide R with index 20% higher: 1.183 %
10 ohm/sq metal R, 20 nm / sheet law: 70.6 / 70.7 %
success
```
